# Emptying a group of L hole valleys by a rhombohedral distortion

## Problem

A cubic IV-VI crystal of the GeTe type has its valence-band maxima at the L points. Near each maximum the band is parabolic and spin-degenerate, with transverse mass \(m_\perp\) and longitudinal mass \(m_\parallel\) relative to the valley's own \(\langle111\rangle\) axis. A rhombohedral distortion along \([111]\) separates the valleys into two groups, whose band edges differ by \(\Delta\ge 0\). The hole density \(p\) stays fixed. Assume that the distortion leaves the masses unchanged and that no other band holds holes.

(a) Show that there are four valleys and that they separate into groups of one and three.

(b) At zero temperature, find the splitting \(\Delta_c\) at which the less favourable group becomes empty. Treat both signs of the distortion.

(c) Find how the population of that group vanishes as \(\Delta\) approaches \(\Delta_c\) from below.

(d) Evaluate the results for \(p=2\times10^{20}\ \mathrm{cm^{-3}}\), \(m_\perp=0.25\,m_e\) and \(m_\parallel=1.2\,m_e\), where \(m_e\) is the free-electron mass.

(e) Estimate how temperature, nonparabolicity, a second valence band, spin splitting and disorder affect the answer.

## Solution

### (a) The two groups

With cubic lattice constant \(a\), the L points are \((\pi/a)(\pm1,\pm1,\pm1)\), eight in all. Opposite points differ by a vector such as \((2\pi/a)(1,1,1)\), which is a reciprocal-lattice vector of the face-centred cubic lattice. They are therefore equivalent wavevectors, which label the same Bloch states, and four distinct points remain. The half-ellipsoids on opposite faces of the Brillouin zone join into one full ellipsoid, so there are four complete valleys.

The distorted crystal keeps the threefold rotation about \([111]\). This rotation leaves the valley on \([111]\) in place and permutes the other three, which must therefore keep a common energy. No symmetry of the distorted crystal connects the single valley to the three, so their edges can separate.

Holes favour the edge that is higher in electron energy. Let \(g_f\) be the number of valleys in the favoured group and \(g_u=4-g_f\) the number in the other. One sign of the splitting gives \(g_f=3\), the other \(g_f=1\). The question has a separate answer for each.

### (b) The threshold

Measure hole energy downward from the favoured band edge, so that it is positive inside the valence band. A favoured valley has

\[
\varepsilon=\frac{\hbar^2k_\perp^2}{2m_\perp}+\frac{\hbar^2k_\parallel^2}{2m_\parallel},
\]

and an unfavoured valley has the same expression plus \(\Delta\).

If a valley is filled to a depth \(\eta\) below its own edge, the occupied region is an ellipsoid with semi-axes \(\sqrt{2m_\perp\eta}/\hbar\) (twice) and \(\sqrt{2m_\parallel\eta}/\hbar\). Its volume is

\[
V_k=\frac{4\pi}{3}\left(\frac{2\eta}{\hbar^2}\right)^{3/2}\left(m_\perp^2m_\parallel\right)^{1/2}
=\frac{4\pi}{3}\left(\frac{2m_d\eta}{\hbar^2}\right)^{3/2},
\qquad m_d=(m_\perp^2m_\parallel)^{1/3}.
\]

There are \(2/(2\pi)^3\) states per unit volume of \(k\)-space and of crystal, the 2 counting spin. Hence one valley holds

\[
p_v=\frac{2V_k}{(2\pi)^3}=A\eta^{3/2},\qquad
A=\frac{1}{3\pi^2}\left(\frac{2m_d}{\hbar^2}\right)^{3/2}.
\]

At zero temperature the lowest hole states are filled up to one common Fermi level. Let \(\eta\) now denote its depth below the favoured edge. Its depth below the unfavoured edge is \(\eta-\Delta\), provided this is positive. The fixed density requires

\[
p=A\left[g_f\eta^{3/2}+g_u(\eta-\Delta)_+^{3/2}\right],
\]

where \((x)_+\) means \(x\) for \(x>0\) and zero otherwise. The right side rises strictly with \(\eta\), so each \(\Delta\) has one solution.

Suppose the unfavoured group is empty. Then \(p=Ag_f\eta^{3/2}\), which fixes the depth at

\[
\eta=\left(\frac{p}{Ag_f}\right)^{2/3}
=\frac{\hbar^2}{2m_d}\left(\frac{3\pi^2p}{g_f}\right)^{2/3}\equiv\Delta_c .
\]

This is consistent if the Fermi level does not enter the unfavoured group, which means \(\Delta\ge\Delta_c\). Conversely, if \(\Delta<\Delta_c\), an empty unfavoured group would require a Fermi level lying inside it, a contradiction. The group is therefore empty if and only if

\[
\boxed{\Delta\ge\Delta_c=\frac{\hbar^2}{2m_d}\left(\frac{3\pi^2p}{g_f}\right)^{2/3}}
\]

For comparison, the undistorted crystal has \(p=4AE_0^{3/2}\), where \(E_0\) is its Fermi energy. Dividing the two density conditions gives

\[
\frac{\Delta_c}{E_0}=\left(\frac{4}{g_f}\right)^{2/3}
=\begin{cases}1.211,&\text{three valleys favoured},\\[2pt]2.520,&\text{one valley favoured}.\end{cases}
\]

A splitting equal to \(E_0\) is not enough, because the favoured valleys fill more deeply as they receive the transferred holes. Differentiating the density condition at fixed \(p\), while both groups are occupied, shows this motion:

\[
0=g_f\sqrt{\eta}\,\frac{d\eta}{d\Delta}+g_u\sqrt{\eta-\Delta}\left(\frac{d\eta}{d\Delta}-1\right),
\]

\[
\frac{d\eta}{d\Delta}=\frac{g_u\sqrt{\eta-\Delta}}{g_f\sqrt{\eta}+g_u\sqrt{\eta-\Delta}}.
\]

The derivative lies between 0 and 1. The Fermi level moves deeper below the favoured edge, but more slowly than the unfavoured edge does, and is overtaken by it.

A common shift of all four valleys has no effect at fixed density. The mass of the unfavoured group is also absent from \(\Delta_c\), since at threshold that group contains no holes. If the distortion changes the masses, \(m_d\) must be that of the favoured group at the threshold.

### (c) The approach to the threshold

Let \(\delta=\eta-\Delta\) be the filling depth of the unfavoured group. Since \(p=Ag_f\Delta_c^{3/2}\), the density condition becomes

\[
g_f\left(\Delta_c^{3/2}-\eta^{3/2}\right)=g_u\delta^{3/2}.
\]

Near threshold \(\eta\) is close to \(\Delta_c\), and the bracket is approximately \(\tfrac32\sqrt{\Delta_c}\,(\Delta_c-\eta)\). Thus

\[
\Delta_c-\eta\simeq\frac{2g_u}{3g_f}\frac{\delta^{3/2}}{\sqrt{\Delta_c}} .
\]

Adding \(\delta=\eta-\Delta\) to both sides gives

\[
\Delta_c-\Delta\simeq\delta+\frac{2g_u}{3g_f}\frac{\delta^{3/2}}{\sqrt{\Delta_c}} .
\]

The last term vanishes faster than \(\delta\), so to leading order \(\delta=\Delta_c-\Delta\). The share of holes left in the unfavoured group is then

\[
\frac{p_u}{p}=\frac{g_u}{g_f}\left(\frac{\delta}{\Delta_c}\right)^{3/2}
\simeq\frac{g_u}{g_f}\left(1-\frac{\Delta}{\Delta_c}\right)^{3/2}.
\]

The first equality holds throughout \(0\le\Delta\le\Delta_c\); the second is the leading law near threshold. The population vanishes with zero slope, so the last few holes leave gradually.

### (d) Numbers

The density-of-states mass is \(m_d=(0.25^2\times1.2)^{1/3}m_e=0.4217\,m_e\). With \(\hbar^2/m_e=0.07620\ \mathrm{eV\,nm^2}\),

\[
\frac{\hbar^2}{2m_d}=\frac{0.07620}{2\times0.4217}\ \mathrm{eV\,nm^2}=0.09035\ \mathrm{eV\,nm^2}.
\]

The density is \(0.2\ \mathrm{nm^{-3}}\), and the radius of the equivalent sphere is \(k_F=(3\pi^2p/g_f)^{1/3}\).

For three favoured valleys, \(k_F=1.2544\ \mathrm{nm^{-1}}\) and

\[
\Delta_c=0.09035\times1.2544^2\ \mathrm{eV}=0.142\ \mathrm{eV}=142\ \mathrm{meV}.
\]

For one favoured valley, \(k_F=1.8092\ \mathrm{nm^{-1}}\) and

\[
\Delta_c=0.09035\times1.8092^2\ \mathrm{eV}=0.296\ \mathrm{eV}=296\ \mathrm{meV}.
\]

The undistorted Fermi energy is 0.117 eV. Putting all holes into one valley requires about twice the splitting needed to put them into three; the ratio is \(3^{2/3}=2.08\).

With three valleys favoured, the unfavoured share falls from 25% at zero splitting to 9.6% at \(0.5\Delta_c\) and 0.95% at \(0.9\Delta_c\). With one favoured, it falls from 75% to 36% and 5.1%. At \(0.9\Delta_c\) the leading law gives 1.05% and 9.5%. It is much poorer in the second case because the neglected term in (c), relative to \(\delta\), is \((2g_u/3g_f)\sqrt{\delta/\Delta_c}\). Its prefactor is 2 for one favoured valley but only \(2/9\) for three.

The threshold was also tested by direct filling. The lowest 24,805 orbital states, each holding two spins, were occupied on a \(k\)-grid of spacing \(0.1\ \mathrm{nm^{-1}}\) containing four differently oriented ellipsoids. For both signs of the splitting, the unfavoured group held states at \(0.97\Delta_c\) and none at \(1.02\Delta_c\). Doubling its mass did not change this outcome.

### (e) What the model leaves out

Each correction below is applied alone, with the other settings held fixed. The corrections cannot simply be added.

**Temperature.** At temperature \(T\) and chemical potential \(\mu\), a favoured valley contains

\[
p_v(\mu,T)=\frac{3A}{2}\int_0^\infty\frac{\sqrt{\varepsilon}\,d\varepsilon}{e^{(\varepsilon-\mu)/k_BT}+1},
\]

and an unfavoured valley contains \(p_v(\mu-\Delta,T)\). The integral is positive for every finite \(\mu\), so no finite splitting empties the group completely at \(T>0\). At 300 K, \(k_BT=0.026\) eV. Solving for \(\mu\) at fixed total density leaves 2.2% of the holes in the unfavoured group at \(\Delta_c\) for \(g_f=3\), and 5.3% for \(g_f=1\). Reducing the share to 1% takes splittings of 0.166 eV and 0.351 eV.

**Nonparabolicity.** Take two bands separated by a gap \(E_g\), with energies \(\pm\sqrt{E_g^2/4+v^2k^2}\), where \(k\) is the wavevector rescaled to make the valley spherical. The hole depth \(\varepsilon=\sqrt{E_g^2/4+v^2k^2}-E_g/2\) obeys \(\varepsilon^2+E_g\varepsilon=v^2k^2\). Matching the band-edge mass requires \(v^2=\hbar^2E_g/2m_d\), and therefore

\[
\varepsilon\left(1+\frac{\varepsilon}{E_g}\right)=\frac{\hbar^2k^2}{2m_d}.
\]

The density fixes \(k_F\), so the right side at the Fermi surface is the parabolic \(\Delta_c\). The positive root is the new threshold:

\[
\Delta_c^{\rm np}=\frac{E_g}{2}\left(\sqrt{1+\frac{4\Delta_c}{E_g}}-1\right).
\]

For \(E_g=0.6\) eV this gives 0.119 eV for \(g_f=3\) and 0.217 eV for \(g_f=1\), reductions of 17% and 27%. These depend strongly on the assumed gap: \(E_g=0.3\) eV gives 26% and 38%, and \(E_g=0.2\) eV gives 32% and 45%. The correction is larger for the single valley because it is filled more deeply.

**The Sigma band.** IV-VI compounds have further valence-band maxima, twelve in the cubic crystal, on the Sigma lines. Let their edge lie \(s\) below the favoured L edge, and let \(A_\Sigma\) be the constant \(A\) evaluated with the Sigma pocket mass. When the unfavoured L group is empty,

\[
p=A g_f\eta^{3/2}+12A_\Sigma(\eta-s)_+^{3/2}.
\]

The argument of (b) still applies: the threshold is the solution \(\eta\) of this equation. Take a pocket mass of \(0.4\,m_e\) and keep all twelve pockets level with one another. For \(s=0.15\) eV, the threshold for \(g_f=3\) is unchanged, since 0.142 eV does not reach the Sigma edge. For \(g_f=1\) it falls to 0.187 eV, with half the holes in Sigma. If the Sigma and favoured L edges are level, the thresholds become 0.051 eV and 0.056 eV, and Sigma holds 79% and 92% of the holes. The unfavoured L group is then emptied mainly because Sigma takes the holes. Two limits apply. The distortion itself splits the twelve pockets into two sets of six; with only six pockets level with the favoured L edge, the thresholds are 0.071 eV and 0.085 eV. The Sigma edge may also lie above the L edges (\(s<0\)), as band calculations commonly find for rhombohedral GeTe. With the mass and density used here, all four L valleys are empty once twelve pockets lie 0.060 eV, or six pockets 0.094 eV, above the favoured L edge, and the L-valley threshold then has no meaning.

**Spin splitting.** A pure strain preserves inversion symmetry, but a relative displacement of the two sublattices along \([111]\) removes it. For the valley on the polar axis, a Rashba term gives

\[
\varepsilon_\pm=\frac{\hbar^2k_\perp^2}{2m_\perp}\pm\alpha k_\perp+\frac{\hbar^2k_\parallel^2}{2m_\parallel}.
\]

The minimum hole energy is \(-E_R\), with \(E_R=m_\perp\alpha^2/2\hbar^2\), on a ring of radius \(k_R=m_\perp\alpha/\hbar^2\). Measure \(\eta\) and \(\Delta\) from these true edges. If \(\eta<E_R\), each slice of fixed \(k_\parallel\) is filled between \(k_R-q\) and \(k_R+q\), where

\[
q=\frac{\sqrt{2m_\perp}}{\hbar}\sqrt{\eta-\frac{\hbar^2k_\parallel^2}{2m_\parallel}} .
\]

The ring has area \(4\pi k_Rq\), and each state now counts once. Using \(\int\sqrt{\eta-ck^2}\,dk=\pi\eta/(2\sqrt c)\) between the zeros of the root,

\[
p_v=\int\frac{4\pi k_Rq}{(2\pi)^3}\,dk_\parallel
=\frac{k_R\sqrt{m_\perp m_\parallel}}{2\pi\hbar^2}\,\eta .
\]

For \(\alpha=0.3\ \mathrm{eV\,nm}\), \(E_R=0.148\) eV. Applying this form to the three side valleys would give a threshold of 0.059 eV, but their true spin splitting has lower symmetry and need not leave a complete ring. If the coefficient is \(0.3\ \mathrm{eV\,nm}\) along one transverse axis and \(0.15\ \mathrm{eV\,nm}\) along the other, the ring breaks into two separate minima, and a numerical count gives about 0.12 eV, close to the parabolic 0.142 eV. A weaker anisotropy, \(0.3\) and \(0.25\ \mathrm{eV\,nm}\), gives 0.086 eV. For the single valley the depth exceeds \(E_R\), so the ring formula no longer applies; a numerical count of both spin branches gives 0.177 eV. This is well below the parabolic 0.296 eV, because the ring supplies more states near the edge. For the side valleys the size of the reduction depends on the actual form of the splitting.

**Mass and disorder.** Since \(\Delta_c\propto1/m_d\), a favoured mass 20% larger lowers the thresholds to 0.118 eV and 0.246 eV. A mobility \(\mu_h=100\ \mathrm{cm^2/Vs}\) and the conductivity mass \(m_c=3/(2/m_\perp+1/m_\parallel)=0.34\,m_e\) give a scattering time \(\tau=\mu_hm_c/e\), with \(e\) the elementary charge. The corresponding energy scale is \(\hbar/\tau=0.034\) eV, or 24% and 12% of the two parabolic thresholds. This \(m_c\) is the average over four equally filled valleys. With only the favoured valleys filled, the same mobility gives 0.030 to 0.042 eV for three valleys and 0.010 to 0.046 eV for one, depending on the direction of the current. If this mobility is limited by defects, so that it persists on cooling, disorder blurs the sharp threshold on about this scale even at zero temperature. A room-temperature mobility also contains phonon scattering, and the transport time of the majority holes is only a rough guide to the lifetime at the edge of the emptying valleys.

**Comparison with GeTe.** Crystalline GeTe is strongly p-type, with hole densities of roughly \(10^{20}\) to \(10^{21}\ \mathrm{cm^{-3}}\), so the example lies towards the lower end. The masses, gap, Sigma offsets and Rashba coefficient used here are rough illustrative values, not fitted data. At \(10^{21}\ \mathrm{cm^{-3}}\) the parabolic thresholds would be \(5^{2/3}=2.9\) times larger, about 0.42 and 0.86 eV. Neither value is reliable: with the assumed gap, the two-band formula above gives 0.28 and 0.48 eV instead. Even in the example, the pocket's long semi-axis reaches 23% or 34% of the Gamma-L distance, so an expansion about L is only approximate. Among the corrections tried here, the largest comes from Sigma holes, which lower the threshold by more than half when all twelve pockets are level with the favoured L edge, and remove it altogether when they lie far enough above that edge. Spin splitting lowers it by 40% for the single valley with the value above; for the three side valleys the model used here does not settle the reduction. The boxed result is thus a reference for a four-valley parabolic band, and applying it to a particular film requires the film's actual band edges and density. The numerical output lists the main parameters used here.

## Computed results

```
hole density p = 2.0e+20 cm^-3
m_perp, m_par = 0.25, 1.2 electron masses
m_d of one valley = 0.4217 electron masses
hbar^2/m_e = 0.07620 eV nm^2
undistorted Fermi energy E_0 = 0.1174 eV
k-state test: 24805 filled orbitals
inputs: gap 0.6 eV, Sigma pocket mass 0.4 m_e
inputs: Rashba 0.3 eV nm, mobility 100 cm^2/Vs
inputs: lattice constant 0.6 nm, T = 300 K
kT = 0.0259 eV; Rashba energy = 0.1476 eV
conductivity mass = 0.3396 electron masses
collision broadening hbar/tau = 0.0341 eV
Gamma-L distance = 9.07 nm^-1
--- favoured valleys g_f = 3 ---
sphere radius k_F = 1.2544 nm^-1
threshold Delta_c = 0.1422 eV = 142.2 meV
Delta_c/E_0 = 1.2114
minority share at 0.0 Delta_c, T=0: 25.00 %
minority share at 0.5 Delta_c, T=0: 9.57 %
minority share at 0.9 Delta_c, T=0: 0.95 %
minority share at Delta_c, 300 K: 2.16 %
splitting for 1 % share at 300 K: 0.1663 eV
nonparabolic threshold: 0.1187 eV
Sigma 0.15 eV below: threshold 0.1422 eV, Sigma share 0.0 %
Sigma 0.00 eV below: threshold 0.0507 eV, Sigma share 78.7 %
Rashba threshold: 0.0592 eV
20 % heavier mass: 0.1185 eV
long semi-axis of pocket = 2.116 nm^-1
--- favoured valleys g_f = 1 ---
sphere radius k_F = 1.8092 nm^-1
threshold Delta_c = 0.2957 eV = 295.7 meV
Delta_c/E_0 = 2.5198
minority share at 0.0 Delta_c, T=0: 75.00 %
minority share at 0.5 Delta_c, T=0: 35.95 %
minority share at 0.9 Delta_c, T=0: 5.07 %
minority share at Delta_c, 300 K: 5.30 %
splitting for 1 % share at 300 K: 0.3513 eV
nonparabolic threshold: 0.2171 eV
Sigma 0.15 eV below: threshold 0.1873 eV, Sigma share 49.6 %
Sigma 0.00 eV below: threshold 0.0562 eV, Sigma share 91.7 %
Rashba threshold: 0.1774 eV
20 % heavier mass: 0.2464 eV
long semi-axis of pocket = 3.052 nm^-1
```
